# Why an ECP Valence Density Needs a Core Before QTAIM Analysis: verification in Python

```python
"""Result under test: an ECP valence density has minima, not maxima, at the Zn
nuclei and has spurious critical points around them; adding a fitted atomic core
density restores the critical-point pattern of the all-electron density.
rho: electron density (bohr^-3); signature: sum of signs of Hessian eigenvalues
(-3 maximum, -1 bond, +1 ring, +3 cage). The molecule Zn2(2+) lies on the z axis.
All-electron reference: spin-free X2C Hartree-Fock, no picture-change correction.
"""
import numpy as np
from scipy.optimize import brentq
from pyscf import gto, scf, lib

lib.num_threads(1)
separation = 4.4
z_nucleus = separation / 2
n_core = 10
s_exps = 0.05 * 2.1 ** np.arange(18)
p_exps = 0.08 * 2.7 ** np.arange(10)
d_exps = 0.35 * 3.0 ** np.arange(5)
full_sets = (s_exps, p_exps, d_exps)
valence_sets = (s_exps[:12], p_exps[:8], d_exps)
# Coarse valence basis, kept to show its effect on the 3s orbital at the nucleus
coarse_sets = (0.05 * 2.7 ** np.arange(8), p_exps[:7], d_exps)


def run_hf(heights, charge, sets, use_ecp):
    basis = [[l, [float(a), 1.0]] for l, exps in enumerate(sets) for a in exps]
    options = {"ecp": "ccecp"} if use_ecp else {}
    mol = gto.M(atom=[("Zn", (0.0, 0.0, z)) for z in heights], unit="Bohr",
                basis={"Zn": basis}, charge=charge, verbose=0, **options)
    mf = scf.RHF(mol)
    if not use_ecp:
        mf = mf.sfx2c1e()
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, mf.mo_coeff[:, mf.mo_occ > 0], mf.e_tot


def orbital_field(mol, orbitals):
    """Density, gradient and Hessian of doubly occupied orbitals."""
    def field(points):
        points = np.ascontiguousarray(points, dtype=float)
        phi = mol.eval_gto("GTOval_sph_deriv2", points) @ orbitals
        rho = 2 * np.sum(phi[0] ** 2, axis=1)
        grad = np.stack([4 * np.sum(phi[0] * phi[1 + i], axis=1)
                         for i in range(3)], axis=1)
        hess = np.zeros((len(points), 3, 3))
        pairs = [(0, 0), (0, 1), (0, 2), (1, 1), (1, 2), (2, 2)]
        for k, (i, j) in enumerate(pairs):
            value = 4 * np.sum(phi[1 + i] * phi[1 + j] + phi[0] * phi[4 + k], axis=1)
            hess[:, i, j] = value
            hess[:, j, i] = value
        return rho, grad, hess
    return field


def gaussian_field(heights, coeffs, exps):
    """Sum of spherical Gaussians placed on each nucleus."""
    def field(points):
        points = np.asarray(points, dtype=float)
        rho = np.zeros(len(points))
        grad = np.zeros((len(points), 3))
        hess = np.zeros((len(points), 3, 3))
        for z in heights:
            d = points - np.array([0.0, 0.0, z])
            g = coeffs * np.exp(-np.sum(d * d, axis=1)[:, None] * exps)
            first, second = g @ exps, g @ exps ** 2
            rho += g.sum(axis=1)
            grad -= 2 * first[:, None] * d
            hess += (4 * second[:, None, None] * d[:, :, None] * d[:, None, :]
                     - 2 * first[:, None, None] * np.eye(3))
        return rho, grad, hess
    return field


def add_fields(one, two):
    return lambda points: tuple(a + b for a, b in zip(one(points), two(points)))


def on_axis(z):
    z = np.atleast_1d(z)
    return np.column_stack([np.zeros_like(z), np.zeros_like(z), z])


def axis_critical_points(field):
    """List of (z, signature, rho, transverse curvature, Laplacian)."""
    grid = np.linspace(-6, 6, 4801) + 0.0007
    slope = field(on_axis(grid))[1][:, 2]
    found = []
    for k in np.where(slope[:-1] * slope[1:] < 0)[0]:
        z = brentq(lambda t: field(on_axis(t))[1][0, 2], grid[k], grid[k + 1],
                   xtol=1e-12)
        rho, _, hess = field(on_axis(z))
        signature = int(np.sign(np.linalg.eigvalsh(hess[0])).sum())
        found.append((z, signature, rho[0], hess[0, 0, 0], np.trace(hess[0])))
    return found


def critical_circles(field):
    """Off-axis critical circles (radius, |z|), by Newton search in the xz plane."""
    radii, angles = np.meshgrid([0.1, 0.2, 0.3, 0.4, 0.6, 1.0, 1.5],
                                np.linspace(0.05, np.pi - 0.05, 25))
    near = np.column_stack([(radii * np.sin(angles)).ravel(),
                            (z_nucleus + radii * np.cos(angles)).ravel()])
    gx, gz = np.meshgrid(np.linspace(0.3, 4, 9), np.linspace(0, 5, 11))
    q = np.vstack([near, np.column_stack([gx.ravel(), gz.ravel()])])
    for _ in range(60):
        points = np.column_stack([q[:, 0], np.zeros(len(q)), q[:, 1]])
        _, grad, hess = field(points)
        h2 = hess[:, [0, 2]][:, :, [0, 2]]
        step = -np.linalg.solve(h2, grad[:, [0, 2]][:, :, None])[:, :, 0]
        size = np.linalg.norm(step, axis=1)
        q = q + step * np.minimum(1, 0.1 / np.maximum(size, 1e-30))[:, None]
        q = np.clip(q, -6.0, 6.0)
    good = (size < 1e-7) & (np.abs(q[:, 0]) > 0.02) & (np.abs(q).max(axis=1) < 5.9)
    unique = []
    for point in np.abs(q[good]):
        if all(np.linalg.norm(point - other) > 1e-3 for other in unique):
            unique.append(point)
    return unique


def hopf_sum(points):
    return sum(1 if p[1] in (-3, 1) else -1 for p in points)


def centre_of_atom(mol, orbitals):
    """3s value at the nucleus over its extreme value; Laplacian of rho there."""
    points = on_axis(np.linspace(0, 2, 401))
    lowest = mol.eval_gto("GTOval_sph", points) @ orbitals[:, 0]
    ratio = lowest[0] / lowest[np.argmax(np.abs(lowest))]
    hess = orbital_field(mol, orbitals)(on_axis(0.0))[2][0]
    return ratio, np.trace(hess)


# Free atom: all-electron and valence-only densities, and the core fit
atom_mol, atom_orbitals, atom_energy = run_hf([0.0], 0, full_sets, False)
atom_all = orbital_field(atom_mol, atom_orbitals)
atom_core = orbital_field(atom_mol, atom_orbitals[:, :n_core // 2])
ecp_mol, ecp_orbitals, ecp_energy = run_hf([0.0], 0, valence_sets, True)
atom_valence = orbital_field(ecp_mol, ecp_orbitals)
coarse_mol, coarse_orbitals, coarse_energy = run_hf([0.0], 0, coarse_sets, True)

ratio_3s, laplacian_0 = centre_of_atom(ecp_mol, ecp_orbitals)
coarse_ratio, coarse_laplacian = centre_of_atom(coarse_mol, coarse_orbitals)
print("Zn atom, ECP: 3s at nucleus / 3s extreme; Laplacian of rho at nucleus; energy")
print(f"  main basis: {ratio_3s:.4f}; {laplacian_0:.3f} bohr^-5; "
      f"{ecp_energy:.4f} hartree")
print(f"  coarse basis: {coarse_ratio:.4f}; {coarse_laplacian:.3f} bohr^-5; "
      f"{coarse_energy:.4f} hartree")
assert ratio_3s > 0
assert laplacian_0 > 0

fit_exps = 4.0 * 2.2 ** np.arange(13)
r_fit = np.concatenate([[0.0], np.geomspace(1e-4, 2.5, 400)])
core_values = atom_core(on_axis(r_fit))[0]
weights = 1 / (core_values + 0.01)
rows = np.exp(-np.outer(r_fit ** 2, fit_exps)) * weights[:, None]
charge_row = 100 * (np.pi / fit_exps) ** 1.5
fit_coeffs = np.linalg.lstsq(np.vstack([rows, charge_row]),
                             np.append(core_values * weights, 100 * n_core),
                             rcond=None)[0]
r_test = np.sqrt(r_fit[1:-1] * r_fit[2:])
exact_core = atom_core(on_axis(r_test))[0]
fitted_core = gaussian_field([0.0], fit_coeffs, fit_exps)(on_axis(r_test))[0]
dense = exact_core > 0.1
fit_error = np.max(np.abs(fitted_core / exact_core - 1)[dense])
assert fit_error < 0.05
fit_charge = np.sum(fit_coeffs * (np.pi / fit_exps) ** 1.5)

atom_fit = gaussian_field([0.0], fit_coeffs, fit_exps)
r_table = np.array([0.0, 0.05, 0.1, 0.2, 0.3, 0.5, 1.0, 2.0])
table = [f(on_axis(r_table))[0] for f in (atom_valence, atom_fit, atom_all)]
outer = r_table >= 0.5
assert np.all(np.abs((table[0] + table[1]) / table[2] - 1)[outer] < 0.05)
r_scan = np.linspace(0.001, 2, 2000)
valence_scan = atom_valence(on_axis(r_scan))[0]
shell_index = int(np.argmax(valence_scan))
assert valence_scan[shell_index] > table[0][0]

# Molecule: compare valence-only, core-corrected and all-electron topology
heights = [-z_nucleus, z_nucleus]
mol_v, orb_v, energy_v = run_hf(heights, 2, valence_sets, True)
mol_a, orb_a, energy_a = run_hf(heights, 2, full_sets, False)
valence = orbital_field(mol_v, orb_v)
core = gaussian_field(heights, fit_coeffs, fit_exps)
corrected = add_fields(valence, core)
all_electron = orbital_field(mol_a, orb_a)
compact_exp = np.array([2000.0])
compact_coeff = n_core * (compact_exp / np.pi) ** 1.5
compact = add_fields(valence, gaussian_field(heights, compact_coeff, compact_exp))

fields = {"valence": valence, "corrected": corrected, "all-electron": all_electron}
axis = {name: axis_critical_points(f) for name, f in fields.items()}
circles = {name: critical_circles(f) for name, f in fields.items()}
compact_axis = axis_critical_points(compact)

for points in list(axis.values()) + [compact_axis]:
    assert hopf_sum(points) == 1, points
nuclear = {name: min(points, key=lambda p: abs(p[0] - z_nucleus))
           for name, points in axis.items()}
assert nuclear["valence"][1] == 3, axis["valence"]
assert nuclear["corrected"][1] == nuclear["all-electron"][1] == -3, nuclear
assert ([p[1] for p in axis["corrected"]]
        == [p[1] for p in axis["all-electron"]]), axis
assert len(axis["valence"]) > len(axis["all-electron"]), axis
assert len(compact_axis) > len(axis["corrected"]), compact_axis
assert len(circles["corrected"]) == len(circles["all-electron"]) == 0, circles

# Between two shell poles, transverse signs fix the parity of the circle count
poles = [p for p in axis["valence"] if 0.02 < abs(p[0] - z_nucleus) < 1]
assert len(poles) == 2, axis["valence"]
near_circles = [c for c in circles["valence"]
                if np.hypot(c[0], c[1] - z_nucleus) < 1]
assert ((len(near_circles) % 2 == 1)
        == (poles[0][3] * poles[1][3] > 0)), (poles, near_circles)

# The core must fall faster than the valence density rises, in every direction
theta, radius = np.meshgrid(np.linspace(0, np.pi, 19), np.linspace(0.01, 0.8, 159))
theta, radius = theta.ravel(), radius.ravel()
direction = np.column_stack([np.sin(theta), np.zeros_like(theta), np.cos(theta)])
rays = radius[:, None] * direction + np.array([0.0, 0.0, z_nucleus])
valence_slope = np.sum(valence(rays)[1] * direction, axis=1)
core_slope = np.sum(core(rays)[1] * direction, axis=1)
rising = valence_slope > 0
slope_ratio = np.min(-core_slope[rising] / valence_slope[rising])
assert slope_ratio > 1, slope_ratio

middle = {name: min(points, key=lambda p: abs(p[0])) for name, points in axis.items()}
assert abs(middle["corrected"][2] / middle["all-electron"][2] - 1) < 0.05, middle
assert abs(middle["corrected"][4] - middle["all-electron"][4]) < 0.01, middle
core_middle = core(on_axis(0.0))[0][0]
assert abs(core_middle) < 1e-5, core_middle

print(f"Zn-Zn separation: {separation:.2f} bohr; nuclei at z = +-{z_nucleus:.2f} bohr")
print(f"Electrons: valence {mol_v.nelectron}, all-electron {mol_a.nelectron}")
print(f"Zn atom energy, all-electron: {atom_energy:.4f} hartree")
print(f"Zn2(2+) energy: ECP {energy_v:.4f}, all-electron {energy_a:.4f} hartree")
print(f"Core fit: {len(fit_exps)} Gaussians, charge {fit_charge:.5f} electrons")
print(f"Core fit exponents: {fit_exps[0]:.1f} to {fit_exps[-1]:.0f} bohr^-2")
print(f"Largest core fit error where core > 0.1 bohr^-3: {100 * fit_error:.2f} %")
print(f"Atomic valence shell maximum: r = {r_scan[shell_index]:.3f} bohr, "
      f"rho = {valence_scan[shell_index]:.3f} bohr^-3")
print("Atom: r (bohr); valence, fitted core, sum, all-electron (bohr^-3)")
for r, v, c, a in zip(r_table, *table):
    print(f"  {r:.2f}  {v:.5f}  {c:.5f}  {v + c:.5f}  {a:.5f}")
for name in fields:
    print(f"Molecule, {name}: {len(axis[name])} axial points, "
          f"Hopf sum {hopf_sum(axis[name])}, circles (z>=0) {len(circles[name])}")
    for z, signature, rho, _, _ in axis[name]:
        if z > -1e-6:
            print(f"  z = {z:.5f} bohr, signature {signature:+d}, "
                  f"rho = {rho:.5f} bohr^-3")
for x, z in circles["valence"]:
    print(f"Valence circle: radius {x:.4f} bohr, |z| = {z:.4f} bohr")
print(f"Smallest core/valence slope ratio (r = 0.01-0.8 bohr): {slope_ratio:.2f}")
for name in fields:
    print(f"Midpoint, {name}: rho {middle[name][2]:.5f} bohr^-3, "
          f"Laplacian {middle[name][4]:.5f} bohr^-5")
print(f"Fitted core density at midpoint: {core_middle:.1e} bohr^-3")
print(f"Compact core, exponent {compact_exp[0]:.0f} bohr^-2: "
      f"{len(compact_axis)} axial points, Hopf sum {hopf_sum(compact_axis)}")
print("success")
```

It prints:

```
Zn atom, ECP: 3s at nucleus / 3s extreme; Laplacian of rho at nucleus; energy
  main basis: 0.0374; 29.272 bohr^-5; -225.2326 hartree
  coarse basis: 0.1095; -10.287 bohr^-5; -225.1815 hartree
Zn-Zn separation: 4.40 bohr; nuclei at z = +-2.20 bohr
Electrons: valence 38, all-electron 58
Zn atom energy, all-electron: -1792.8770 hartree
Zn2(2+) energy: ECP -449.7568, all-electron -3585.0437 hartree
Core fit: 13 Gaussians, charge 10.00000 electrons
Core fit exponents: 4.0 to 51420 bohr^-2
Largest core fit error where core > 0.1 bohr^-3: 2.28 %
Atomic valence shell maximum: r = 0.391 bohr, rho = 8.499 bohr^-3
Atom: r (bohr); valence, fitted core, sum, all-electron (bohr^-3)
  0.00  0.00164  20154.11822  20154.11986  20435.66198
  0.05  0.06228  1039.82259  1039.88487  1070.83789
  0.10  0.64836  234.09123  234.73959  258.11571
  0.20  4.17186  69.82623  73.99809  75.62544
  0.30  7.49211  13.23204  20.72415  19.12087
  0.50  7.40461  0.34980  7.75441  7.50575
  1.00  0.91785  0.00005  0.91790  0.92282
  2.00  0.03162  0.00000  0.03162  0.03192
Molecule, valence: 7 axial points, Hopf sum 1, circles (z>=0) 1
  z = 0.00000 bohr, signature -1, rho = 0.06157 bohr^-3
  z = 1.80878 bohr, signature -3, rho = 8.60851 bohr^-3
  z = 2.20027 bohr, signature +3, rho = 0.00161 bohr^-3
  z = 2.59115 bohr, signature -3, rho = 8.47905 bohr^-3
Molecule, corrected: 3 axial points, Hopf sum 1, circles (z>=0) 0
  z = 0.00000 bohr, signature -1, rho = 0.06157 bohr^-3
  z = 2.20000 bohr, signature -3, rho = 20154.11983 bohr^-3
Molecule, all-electron: 3 axial points, Hopf sum 1, circles (z>=0) 0
  z = -0.00000 bohr, signature -1, rho = 0.06193 bohr^-3
  z = 2.20000 bohr, signature -3, rho = 20430.92568 bohr^-3
Valence circle: radius 0.3697 bohr, |z| = 2.3270 bohr
Smallest core/valence slope ratio (r = 0.01-0.8 bohr): 9.17
Midpoint, valence: rho 0.06157 bohr^-3, Laplacian 0.05213 bohr^-5
Midpoint, corrected: rho 0.06157 bohr^-3, Laplacian 0.05213 bohr^-5
Midpoint, all-electron: rho 0.06193 bohr^-3, Laplacian 0.05137 bohr^-5
Fitted core density at midpoint: 6.8e-12 bohr^-3
Compact core, exponent 2000 bohr^-2: 11 axial points, Hopf sum 1
success
```
